# Second-order and trust-region SCF: a program that tests the result

```python
# Augmented Roothaan-Hall (ARH) model, closed shell, orthonormal basis, hartree units.
# D = Co Co^T, F = h + G(D), dE/dD = 2F, rotation C -> C expm(K), K_vo = k, K_ov = -k^T.
# Delta1(k): first-order density change (vo block k).  A k = Fvv k - k Foo (one-index part).
# Exact Newton: A k + G(Delta1)_vo = -F_vo, energy Hessian = 4 (A + G_vo).
# Stored differences D_i, F_i from the current D, F;  T_ij = Tr D_i D_j, W_ij = Tr D_i F_j.
# ARH: (A+mu) k + sum_i (F_i)_vo c_i = -F_vo,  c = T^-1 Tr(D_j Delta1)   (G -> G P).
# Symmetric variant: G -> G P + P G - P G P, P = projector on span{D_i}.
import numpy as np
from scipy.linalg import expm, solve_sylvester
from scipy.constants import physical_constants
from pyscf import gto, scf, dft
scf.hf.MUTE_CHKFILE = True
norm = np.linalg.norm
rng = np.random.default_rng(7)
EV = physical_constants['Hartree energy in eV'][0]
r, ang = 1.8, 104.5
sx, cz = r*np.sin(np.radians(ang/2)), r*np.cos(np.radians(ang/2))
mol = gto.M(atom=[['O', (0, 0, 0)], ['H', (sx, 0, cz)], ['H', (-sx, 0, cz)]],
            basis='6-31g', unit='Bohr', verbose=0)
mf = scf.RHF(mol); mf.chkfile = None; mf.conv_tol = 1e-12
E_ref = mf.kernel()
n, no = mol.nao, mol.nelectron//2; nv = n-no; npar = no*nv
w, U = np.linalg.eigh(mol.intor('int1e_ovlp')); X = U@np.diag(w**-0.5)@U.T
h = X@mf.get_hcore()@X
eri = np.einsum('pqrs,pa,qb,rc,sd->abcd', mol.intor('int2e'), X, X, X, X, optimize=True)
Jm = eri.reshape(n*n, n*n)
Gm = (2*eri-eri.transpose(0, 2, 1, 3)).reshape(n*n, n*n)
G = lambda D: (Gm@D.ravel()).reshape(n, n)
dens = lambda C: C[:, :no]@C[:, :no].T
energy = lambda D: np.sum(D*(2*h+G(D)))+mol.energy_nuc()
def generator(k):
    k = k.reshape(nv, no); K = np.zeros((n, n)); K[no:, :no] = k; K[:no, no:] = -k.T
    return K
rot = lambda C, k: C@expm(generator(k))
perm = np.arange(n*n).reshape(n, n).T.ravel()
def maps(C):   # Z^T vec(M) = vo block of M;  L k = vec(Delta1)
    Z = np.kron(C[:, no:], C[:, :no]); return Z, Z+Z[perm]
def blocks(C, F):
    M = C.T@F@C; return M[:no, :no], M[no:, no:], M[no:, :no]
def one_index(C, F):
    Foo, Fvv, _ = blocks(C, F); return np.kron(Fvv, np.eye(no))-np.kron(np.eye(nv), Foo)
def differences(D, F, stored):
    return (np.array([(s[0]-D).ravel() for s in stored]).T,
            np.array([(s[1]-F).ravel() for s in stored]).T)
def model(mode, C, stored):
    D = dens(C); F = h+G(D); A = one_index(C, F); Z, L = maps(C)
    if mode == 'Newton': return A+Z.T@Gm@L
    if mode == 'RH' or not stored: return A
    Dm, Fm = differences(D, F, stored); s = norm(Dm, axis=0); Dm, Fm = Dm/s, Fm/s
    Cm = np.linalg.pinv(Dm, rcond=1e-8)@L; B = Z.T@Fm@Cm
    if mode == 'ARH': return A+B
    W = Dm.T@Fm; return A+B+B.T-0.25*Cm.T@(W+W.T)@Cm
def run(mode):
    C, hist, rad, rej, mumax = C0, [], 0.5, 0, 0.0
    for it in range(100):
        D = dens(C); F = h+G(D); E = energy(D); g = blocks(C, F)[2].ravel()
        hist.append((D, F, C, E, norm(g)))
        if norm(g) < 1e-7: return hist, rej, mumax
        H = model(mode, C, hist[:-1][-10:])
        for trial in range(40):
            mu = 0.0; k = np.linalg.solve(H, -g)
            while norm(k) > rad or g@k >= 0:
                mu = max(2*mu, 0.05); k = np.linalg.solve(H+mu*np.eye(npar), -g)
            mumax = max(mumax, mu); Cn = rot(C, k)
            if energy(dens(Cn)) <= E+1e-11: break
            rad = 0.5*norm(k); rej += 1
        C = Cn; rad = min(0.5, 2*rad)
    raise AssertionError('no convergence '+mode)
def unit():
    k = rng.normal(size=npar); return k/norm(k)

C0 = np.linalg.eigh(X@mf.get_fock(dm=mf.get_init_guess(key='minao'))@X)[1]
D0 = dens(C0); F0 = h+G(D0); E0 = energy(D0); g0 = blocks(C0, F0)[2].ravel()
print(f"H2O RHF/6-31G: r = {r} bohr, angle = {ang} deg; K = {n}, occ = {no}, virt = {nv}")
print(f"start: E = {E0:.8f} Eh, |F_vo| = {norm(g0):.5f} Eh")
assert norm(X@mf.get_fock(dm=2*X@D0@X)@X-F0) < 1e-9 and norm(g0) > 1e-2
# density expansion to second order: remainder is cubic
u = unit(); um = u.reshape(nv, no); Z0, L0 = maps(C0)
D2 = C0[:, no:]@um@um.T@C0[:, no:].T-C0[:, :no]@um.T@um@C0[:, :no].T
rem = [norm(dens(rot(C0, e*u))-D0-e*(L0@u).reshape(n, n)-e*e*D2) for e in (0.04, 0.02)]
assert abs(rem[0]/rem[1]-8) < 0.2
print(f"density remainder ratio on halving = {rem[0]/rem[1]:.3f}")
# exact HF identity at a large rotation, left side from PySCF
Db = dens(rot(C0, 1.0*u)); dl = Db-D0
err = mf.energy_tot(dm=2*X@Db@X)-(E0+2*np.sum(F0*dl)+np.sum(dl*G(dl)))
assert abs(err) < 1e-9
# gradient and Hessians by finite differences (truncation about 1e-5 at this step)
st = 3e-4; I = np.eye(npar); Hfd = np.zeros((npar, npar)); Afd = Hfd.copy()
gfd = np.array([energy(dens(rot(C0, st*e)))-energy(dens(rot(C0, -st*e))) for e in I])/(2*st)
for a in range(npar):
    for b in range(a+1):
        for sa, sb in ((1, 1), (1, -1), (-1, 1), (-1, -1)):
            Dx = dens(rot(C0, st*(sa*I[a]+sb*I[b])))
            Hfd[a, b] += sa*sb*(energy(Dx)-E0); Afd[a, b] += sa*sb*2*np.sum(F0*(Dx-D0))
        Hfd[b, a], Afd[b, a] = Hfd[a, b], Afd[a, b]
Hfd /= 4*st*st; Afd /= 4*st*st
A0, HN0 = one_index(C0, F0), model('Newton', C0, [])
e1, e2 = abs(Afd-4*A0).max(), abs(Hfd-4*HN0).max()
assert abs(gfd-4*g0).max() < 1e-5 and e1 < 1e-4 and e2 < 1e-4 and abs(HN0-A0).max() > 0.1
print(f"max dev from finite differences: one-index {e1:.1e}, full Hessian {e2:.1e} Eh")
# linearized RH step against diagonalization: cubic in F_vo
dev = []
for s in (0.4, 0.2):
    M = C0.T@F0@C0; M[no:, :no] *= s; M[:no, no:] *= s
    dev.append(norm(dens(np.linalg.eigh(M)[1])-dens(rot(np.eye(n), np.linalg.solve(A0, -s*g0)))))
assert abs(dev[0]/dev[1]-8) < 0.5
print(f"linear RH vs diagonalization, ratio on halving F_vo = {dev[0]/dev[1]:.3f}")
# full span gives Newton, half span does not
big = []
for i in range(120):
    Dr = dens(np.linalg.qr(rng.normal(size=(n, n)))[0]); big.append((Dr, h+G(Dr)))
rank = np.linalg.matrix_rank(differences(D0, F0, big)[0]); assert rank == n*(n+1)//2-1
kfd = np.linalg.solve(Hfd, -gfd)
for md in ('ARH', 'SYM'):
    Hf = model(md, C0, big[:rank])
    assert abs(Hf-HN0).max() < 1e-6 and norm(np.linalg.solve(Hf, -g0)-kfd) < 1e-4
    assert abs(model(md, C0, big[:rank//2])-HN0).max() > 1e-2
print(f"span dimension = {rank}; full-span max|H_sym-H_N| = {abs(Hf-HN0).max():.1e} Eh")
# one stored density along u: error linear in its distance
lin = []
for e in (0.02, 0.01):
    Dr = dens(rot(C0, e*u)); lin.append(norm((model('ARH', C0, [(Dr, h+G(Dr))])-HN0)@u))
assert abs(lin[0]/lin[1]-2) < 0.1
print(f"single-secant error {lin[0]:.3e}, {lin[1]:.3e} Eh at 0.02, 0.01; ratio {lin[0]/lin[1]:.3f}")
# Kohn-Sham LDA: secant error quadratic, asymmetry of W cubic
grid = dft.gen_grid.Grids(mol); grid.level = 1; grid.build()
ao = dft.numint.eval_ao(mol, grid.coords)@X; wt = grid.weights
rho_of = lambda D: 2*np.einsum('gp,gp->g', ao@D, ao)
def ks(D):
    rho = rho_of(D); ex, v, f = dft.libxc.eval_xc('LDA,VWN', rho, spin=0, deriv=2)[:3]
    J = (Jm@D.ravel()).reshape(n, n)
    return (np.sum(D*(2*h+2*J))+wt@(rho*ex), h+2*J+ao.T@(ao*(wt*np.ravel(v[0]))[:, None]),
            np.ravel(f[0]))
_, Fk, fk = ks(D0); v = unit()
slope = (ks(dens(rot(C0, 1e-4*u)))[0]-ks(dens(rot(C0, -1e-4*u)))[0])/2e-4
assert abs(slope-4*blocks(C0, Fk)[2].ravel()@u) < 1e-5
sec, asym = [], []
for e in (0.002, 0.001):
    Da, Dc = dens(rot(C0, e*u)), dens(rot(C0, 2*e*v)); da, dc = Da-D0, Dc-D0
    Fa, Fc = ks(Da)[1]-Fk, ks(Dc)[1]-Fk
    R = 2*(Jm@da.ravel()).reshape(n, n)+ao.T@(ao*(wt*fk*rho_of(da))[:, None])
    sec.append(norm(Fa-R)); asym.append(np.sum(da*Fc)-np.sum(dc*Fa))
    assert abs(np.sum(da*(G(Dc)-G(D0)))-np.sum(dc*(G(Da)-G(D0)))) < 1e-14
assert abs(sec[0]/sec[1]-4) < 0.3 and abs(asym[0]/asym[1]-8) < 1
print(f"LDA secant error {sec[0]:.3e}, {sec[1]:.3e} Eh at 0.002, 0.001; ratio {sec[0]/sec[1]:.3f}")
print(f"LDA W12-W21 {asym[0]:.3e}, {asym[1]:.3e} Eh; ratio {asym[0]/asym[1]:.3f}")

modes = ('RH', 'ARH', 'SYM', 'Newton'); runs = {m: run(m) for m in modes}
# worked step: iteration 3 of the ARH run, three stored pairs
hist = runs['ARH'][0]; D, F, C, E, gn = hist[3]; stored = hist[:3]
Foo, Fvv, Fvo = blocks(C, F); g = Fvo.ravel(); Z, L = maps(C)
Dm, Fm = differences(D, F, stored); T = Dm.T@Dm; W = Dm.T@Fm
H = {m: model(m, C, stored) for m in modes}; k = {m: np.linalg.solve(H[m], -g) for m in modes}
assert norm(W-W.T) < 1e-12 and norm(H['SYM']-H['SYM'].T) < 1e-10 and norm(H['ARH']-H['ARH'].T) > 1e-3
# omitted terms for a random direction, projection from least squares
d1 = L@v; perp = d1-Dm@np.linalg.lstsq(Dm, d1, rcond=None)[0]
assert norm((H['Newton']-H['ARH'])@v-Z.T@Gm@perp) < 1e-9
assert abs(2*v@(H['Newton']-H['SYM'])@v-perp@Gm@perp) < 1e-9
# reduced equations through Sylvester solves against the dense solve
for mu in (0.3, 0.0):
    inv = lambda q: solve_sylvester(Fvv+mu*np.eye(nv), -Foo, q.reshape(nv, no)).ravel()
    y = np.array([inv(q) for q in (Z.T@Fm).T]).T; k0 = -inv(g); Dvo = Z.T@Dm
    c = np.linalg.solve(T+2*Dvo.T@y, 2*Dvo.T@k0)
    assert norm(k0-y@c-np.linalg.solve(H['ARH']+mu*I, -g)) < 1e-8*norm(k0)
# projector (commutator) form
Xr = -C@generator(k['ARH'])@C.T; Q = np.eye(n)-D; S = Q@F@Q-D@F@D
Fc = (Fm@np.linalg.solve(T, Dm.T@(D@Xr-Xr@D).ravel())).reshape(n, n)
assert norm(S@Xr+Xr@S+D@Fc@Q-Q@Fc@D-(Q@F@D-D@F@Q)) < 1e-9
assert norm(expm(-Xr)@D@expm(Xr)-dens(rot(C, k['ARH']))) < 1e-12
# least-norm secant operators from minimum-norm least squares
def sym_basis_scale(m):
    a, b = np.triu_indices(m); return a, b, np.where(a == b, 0.5, 0.5**0.5)
a, b, sc = sym_basis_scale(n); ns = len(a); Sv = np.zeros((ns, n*n))
np.add.at(Sv, (np.arange(ns), a*n+b), sc); np.add.at(Sv, (np.arange(ns), b*n+a), sc)
ds, fs = Sv@Dm/norm(Dm, axis=0), Sv@Fm/norm(Dm, axis=0)
con = np.kron(np.eye(ns), ds.T); rhs = fs.ravel()
B1 = np.linalg.lstsq(con, rhs, rcond=1e-10)[0].reshape(ns, ns)
a, b, sc = sym_basis_scale(ns)
x = np.linalg.lstsq((con[:, a*ns+b]+con[:, b*ns+a])*sc, rhs, rcond=1e-10)[0]
B2 = np.zeros((ns, ns)); np.add.at(B2, (a, b), x*sc); np.add.at(B2, (b, a), x*sc)
for Bx, md in ((B1, 'ARH'), (B2, 'SYM')):
    assert abs(H['RH']+(Sv@Z).T@Bx@(Sv@L)-H[md]).max() < 1e-7
# level shift against projected-gradient minimization of the symmetric model in the ball
lam = np.linalg.eigvalsh(H['SYM']); mu = 0.5+max(0, -lam[0])
ks_ = np.linalg.solve(H['SYM']+mu*I, -g); rad = norm(ks_); p = -g*rad/gn
for it in range(20000):
    p = p-(g+H['SYM']@p)/abs(lam).max(); p *= min(1.0, rad/norm(p))
assert norm(p-ks_) < 1e-7*rad
print(f"step at iteration 3, m = 3: E = {E:.10f} Eh, |F_vo| = {gn:.5e} Eh")
for i in range(3):
    print(f"T row {i}: " + " ".join(f"{t:.5e}" for t in T[i]) + f"; c = {c[i]:.5e}")
for i in range(3):
    print(f"W row {i} (Eh): " + " ".join(f"{t:.5e}" for t in W[i]))
print(f"ARH step: |P Delta1|/|Delta1| = {norm(Dm@c)/norm(L@k['ARH']):.4f}")
print(f"|H_ARH - H_ARH^T| = {norm(H['ARH']-H['ARH'].T):.4f} Eh; lowest eig H_sym = {lam[0]:.4f} Eh")
for m in modes:
    dE = energy(dens(rot(C, k[m])))-E
    print(f"{m}: |k| = {norm(k[m]):.5e}, |k-kN|/|kN| = {norm(k[m]-k['Newton'])/norm(k['Newton']):.4f},"
          f" dE = {dE:.5e} Eh")
for m in ('RH', 'SYM', 'Newton'):
    print(f"{m}: model dE = {4*g@k[m]+2*k[m]@H[m]@k[m]:.5e} Eh")
print(f"shifted symmetric step: mu = {mu:.3f} Eh, radius = {rad:.5e}")
print("|F_vo| (Eh) by iteration: RH ARH SYM Newton")
for it in range(12):
    print(it, " ".join(f"{runs[m][0][it][4]:.2e}" if it < len(runs[m][0]) else "   -    " for m in modes))
for m in modes:
    hs, rej, mumax = runs[m]; assert abs(hs[-1][3]-E_ref) < 1e-9
    print(f"{m}: {len(hs)-1} steps to 1e-7 Eh, {rej} rejected, max mu = {mumax:.2f} Eh")
assert len(runs['Newton'][0]) < len(runs['ARH'][0]) < len(runs['RH'][0])
Cf = hist[-1][2]; HNf, Af = model('Newton', Cf, []), one_index(Cf, hist[-1][1])
low = np.linalg.eigvalsh(HNf)[0]; assert low > 0
print(f"converged E = {hist[-1][3]:.8f} Eh = {hist[-1][3]*EV:.4f} eV; PySCF {E_ref:.8f} Eh")
print(f"at solution: lowest eig A+G_vo = {low:.4f} Eh, lowest eig A = {np.linalg.eigvalsh(Af)[0]:.4f} Eh")
print("ALL CHECKS PASSED")
```

Printed output:

```
H2O RHF/6-31G: r = 1.8 bohr, angle = 104.5 deg; K = 13, occ = 5, virt = 8
start: E = -75.94599230 Eh, |F_vo| = 0.20959 Eh
density remainder ratio on halving = 8.000
max dev from finite differences: one-index 1.1e-05, full Hessian 7.7e-06 Eh
linear RH vs diagonalization, ratio on halving F_vo = 7.978
span dimension = 90; full-span max|H_sym-H_N| = 1.6e-11 Eh
single-secant error 1.122e-02, 5.606e-03 Eh at 0.02, 0.01; ratio 2.000
LDA secant error 4.679e-07, 1.168e-07 Eh at 0.002, 0.001; ratio 4.005
LDA W12-W21 -9.943e-11, -1.235e-11 Eh; ratio 8.055
step at iteration 3, m = 3: E = -75.9839976342 Eh, |F_vo| = 1.52897e-03 Eh
T row 0: 2.05206e-02 -4.22859e-03 1.63328e-03; c = 4.19127e-02
T row 1: -4.22859e-03 3.72947e-03 -2.67043e-04; c = 2.90806e-03
T row 2: 1.63328e-03 -2.67043e-04 1.44869e-04; c = -5.68861e-01
W row 0 (Eh): 5.78230e-03 -6.09361e-03 3.35258e-04
W row 1 (Eh): -6.09361e-03 3.14225e-03 -4.62967e-04
W row 2 (Eh): 3.35258e-04 -4.62967e-04 9.32099e-06
ARH step: |P Delta1|/|Delta1| = 0.9721
|H_ARH - H_ARH^T| = 0.5049 Eh; lowest eig H_sym = 0.7062 Eh
RH: |k| = 1.02208e-03, |k-kN|/|kN| = 0.3949, dE = -4.09572e-06 Eh
ARH: |k| = 1.61497e-03, |k-kN|/|kN| = 0.0702, dE = -4.78534e-06 Eh
SYM: |k| = 1.61156e-03, |k-kN|/|kN| = 0.0758, dE = -4.78394e-06 Eh
Newton: |k| = 1.67695e-03, |k-kN|/|kN| = 0.0000, dE = -4.80781e-06 Eh
RH: model dE = -2.97741e-06 Eh
SYM: model dE = -4.66849e-06 Eh
Newton: model dE = -4.80791e-06 Eh
shifted symmetric step: mu = 0.500 Eh, radius = 1.02066e-03
|F_vo| (Eh) by iteration: RH ARH SYM Newton
0 2.10e-01 2.10e-01 2.10e-01 2.10e-01
1 1.14e-01 1.14e-01 1.14e-01 6.70e-03
2 6.62e-02 1.56e-02 5.66e-03 2.35e-05
3 3.92e-02 1.53e-03 1.49e-03 4.76e-10
4 2.30e-02 1.27e-04 2.01e-04    -    
5 1.35e-02 2.67e-05 3.41e-05    -    
6 7.95e-03 5.49e-06 6.33e-06    -    
7 4.67e-03 4.90e-07 4.97e-07    -    
8 2.75e-03 7.10e-08 4.58e-08    -    
9 1.61e-03    -        -        -    
10 9.49e-04    -        -        -    
11 5.58e-04    -        -        -    
RH: 28 steps to 1e-7 Eh, 0 rejected, max mu = 0.00 Eh
ARH: 8 steps to 1e-7 Eh, 0 rejected, max mu = 0.00 Eh
SYM: 8 steps to 1e-7 Eh, 0 rejected, max mu = 0.00 Eh
Newton: 3 steps to 1e-7 Eh, 0 rejected, max mu = 0.00 Eh
converged E = -75.98400244 Eh = -2067.6300 eV; PySCF -75.98400244 Eh
at solution: lowest eig A+G_vo = 0.3621 Eh, lowest eig A = 0.7065 Eh
ALL CHECKS PASSED
```
